# Squeeze flow under a circular imprint plate: the residual-layer thinning time: a numerical check

```python
"""
Squeeze flow between parallel circular plates (residual layer in nanoimprint).
Result under test, for constant force F, viscosity eta, plate radius R:
    F = 3 pi eta R^4 V / (2 h^3),   V = -dh/dt  (closing speed), h = gap
    time(h0 -> hf) = 3 pi eta R^4 / (4 F) * (1/hf^2 - 1/h0^2)
Assumed: Newtonian liquid, no slip, no inertia, h << R, filled gap,
ambient pressure at the rim.  SI units inside; engineering units in print.
The numerical road solves for the flow in finite volumes and integrates the
plate motion in time; it does not use the closed formulas.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solveh_banded
from scipy.special import ellipk


def solve_symmetric_tridiagonal(diagonal, off_diagonal, rhs):
    bands = np.zeros((2, len(diagonal)))
    bands[0, 1:] = off_diagonal
    bands[1] = diagonal
    return solveh_banded(bands, rhs)


def channel_conductance(gap, viscosity, slip=0.0, cells=200):
    """Flux per unit width for unit pressure gradient, from a solved profile."""
    dz = gap / cells
    diagonal = np.full(cells, 2 * viscosity / dz)
    wall = viscosity / (dz / 2 + slip)
    diagonal[0] = diagonal[-1] = viscosity / dz + wall
    off = np.full(cells - 1, -viscosity / dz)
    velocity = solve_symmetric_tridiagonal(diagonal, off, np.full(cells, dz))
    return velocity.sum() * dz


def pressure_and_force(radius, gap, viscosity, slip=0.0, cells=200):
    """Central-cell pressure and plate force for unit closing speed."""
    conductance = channel_conductance(gap, viscosity, slip)
    faces = np.linspace(0, radius, cells + 1)
    dr = radius / cells
    link = conductance * 2 * np.pi * faces / dr
    link[-1] *= 2                      # rim lies half a cell from last centre
    areas = np.pi * np.diff(faces**2)
    pressure = solve_symmetric_tridiagonal(link[:-1] + link[1:],
                                           -link[1:-1], areas)
    return pressure[0], np.sum(pressure * areas)


def numerical_time(viscosity, force, radius_of_gap, start, end, slip=0.0):
    """Integrate the plate motion until the gap reaches 'end'."""
    def rate(_, y):
        gap = y[0] * start
        unit_force = pressure_and_force(radius_of_gap(gap), gap,
                                        viscosity, slip)[1]
        return [-force / unit_force / start]

    def reached(_, y):
        return y[0] - end / start
    reached.terminal = True
    longest = 10 * viscosity * radius_of_gap(end)**4 / (force * end**2)
    run = solve_ivp(rate, (0, longest), [1.0], events=reached,
                    rtol=1e-8, atol=1e-11)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


def formula_time(viscosity, force, radius, start, end):
    return (3 * np.pi * viscosity * radius**4 / (4 * force)
            * (1 / end**2 - 1 / start**2))


def close(a, b, tolerance=2e-4):       # covers the finite-volume grid error
    return abs(a / b - 1) < tolerance


# ---- symbolic test: the flow field against the full Stokes equations
r, z, H, A, mu, W = sp.symbols("r z H A mu W", positive=True)
u_r = 3 * W * r * z * (H - z) / H**3
u_z = -W * (3 * z**2 / H**2 - 2 * z**3 / H**3)
p = 3 * mu * W * (A**2 - r**2) / H**3 - 6 * mu * W * z * (H - z) / H**3


def laplacian(f):
    return sp.diff(r * sp.diff(f, r), r) / r + sp.diff(f, z, 2)


assert sp.simplify(sp.diff(r * u_r, r) / r + sp.diff(u_z, z)) == 0
assert sp.simplify(sp.diff(p, r) - mu * (laplacian(u_r) - u_r / r**2)) == 0
assert sp.simplify(sp.diff(p, z) - mu * laplacian(u_z)) == 0
for wall_z, wall_speed in ((0, 0), (H, -W)):
    assert sp.simplify(u_r.subs(z, wall_z)) == 0
    assert sp.simplify(u_z.subs(z, wall_z) - wall_speed) == 0
    assert sp.simplify(sp.diff(u_z, z).subs(z, wall_z)) == 0
    assert sp.simplify((p - p.subs(z, 0)).subs(z, wall_z)) == 0

# ---- symbolic test: plate power + rim power = viscous dissipation
e_rr, e_tt, e_zz = sp.diff(u_r, r), u_r / r, sp.diff(u_z, z)
e_rz = (sp.diff(u_r, z) + sp.diff(u_z, r)) / 2
density = sp.expand(2 * mu * (e_rr**2 + e_tt**2 + e_zz**2 + 2 * e_rz**2))
dissipation = sp.integrate(sp.integrate(
    sp.expand(density * 2 * sp.pi * r), (r, 0, A)), (z, 0, H))
rim_density = ((-p + 2 * mu * e_rr) * u_r + 2 * mu * e_rz * u_z).subs(r, A)
rim_power = sp.integrate(sp.expand(rim_density * 2 * sp.pi * A), (z, 0, H))
plate_power = 3 * sp.pi * mu * A**4 * W**2 / (2 * H**3)
assert sp.simplify(plate_power + rim_power - dissipation) == 0
rim_share = sp.simplify(rim_power / plate_power)

# ---- example: rough values for thermal imprint of a thermoplastic resist
nm, um, MPa = 1e-9, 1e-6, 1e6
eta, R, h0, hf = 1.0e4, 10 * um, 300 * nm, 100 * nm
mean_pressure, recess_depth = 5 * MPa, 500 * nm
F = mean_pressure * np.pi * R**2


def fixed_radius(_):
    return R


def speed(gap):
    return 2 * F * gap**3 / (3 * np.pi * eta * R**4)


# force law, central pressure and speed against the finite-volume flow
for gap in (h0, hf):
    centre, unit_force = pressure_and_force(R, gap, eta)
    assert close(channel_conductance(gap, eta), gap**3 / (12 * eta))
    assert close(F / unit_force, speed(gap))
    assert close(centre * F / unit_force, 2 * mean_pressure)

# thinning time and its scalings against time integration
t_num = numerical_time(eta, F, fixed_radius, h0, hf)
t_formula = formula_time(eta, F, R, h0, hf)
assert close(t_num, t_formula)
t_R_force = numerical_time(eta, F, lambda g: 2 * R, h0, hf)
t_R_pressure = numerical_time(eta, 4 * F, lambda g: 2 * R, h0, hf)
t_eta = numerical_time(3 * eta, F, fixed_radius, h0, hf)
t_F = numerical_time(eta, 2 * F, fixed_radius, h0, hf)
t_both = numerical_time(eta, F, fixed_radius, h0 / 2, hf / 2)
t_thin = numerical_time(eta, F, fixed_radius, h0, hf / 2)
assert close(t_R_force / t_num, 16) and close(t_R_pressure / t_num, 4)
assert close(t_eta / t_num, 3) and close(t_F / t_num, 0.5)
assert close(t_both / t_num, 4)
assert abs(t_thin / t_num - 4) > 0.3       # pure inverse square fails here
assert close(t_thin, formula_time(eta, F, R, h0, hf / 2))
t_limit = 3 * np.pi * eta * R**4 / (4 * F * hf**2)
t_thick_start = numerical_time(eta, F, fixed_radius, 30 * hf, hf)
assert close(t_thick_start, t_limit, 2e-3)  # remainder is (1/30)^2

# gap as a function of time
h_half = (1 / h0**2 + 4 * F * (t_formula / 2)
          / (3 * np.pi * eta * R**4))**-0.5
assert close(numerical_time(eta, F, fixed_radius, h0, h_half), t_formula / 2)

# drop of constant volume that has radius R when the gap is hf
t_drop = (3 * np.pi * eta * R**4 / (8 * F * hf**2)) * (1 - (hf / h0)**4)
t_drop_num = numerical_time(eta, F, lambda g: R * np.sqrt(hf / g), h0, hf)
assert close(t_drop_num, t_drop)

# ---- sizes of neglected effects (rough assumed material coefficients)
slip_length, surface_tension, melt_modulus = 1 * nm, 0.03, 1 * MPa
density_melt, heat_conductivity = 1.1e3, 0.2
young_silica, poisson_silica = 70e9, 0.17
above_glass, glass_shift = 80.0, 0.25      # K, K per MPa

for gap in (h0, hf):
    assert close(channel_conductance(gap, eta, slip_length),
                 gap**3 / (12 * eta) * (1 + 6 * slip_length / gap))
t_slip = numerical_time(eta, F, fixed_radius, h0, hf, slip_length)
t_rim = quad(lambda x: (1 + 4 * x * nm / R) / speed(x * nm) * nm,
             hf / nm, h0 / nm)[0]


def rim_stress(gap):
    return 3 * eta * speed(gap) * R / gap**2


stress_fd = F / pressure_and_force(R, hf, eta)[1] * R / 2 / (
    channel_conductance(hf, eta)) * hf / 2   # gradient at rim times half gap
assert close(stress_fd, rim_stress(hf))


def face_deflection(x):
    """Half-space surface displacement at radius x*R under the film pressure."""
    def ring(s):
        load = 2 * mean_pressure * (1 - s**2)
        return load * s / (x + s) * ellipk(4 * x * s / (x + s)**2)
    return (4 * (1 - poisson_silica**2) * R / (np.pi * young_silica)
            * quad(ring, 0, 1, limit=200)[0])


centre_closed = (8 * (1 - poisson_silica**2) * mean_pressure * R
                 / (3 * young_silica))
assert close(face_deflection(0.0), centre_closed)
bow = 2 * (face_deflection(0.0) - face_deflection(1.0))


def log_viscosity(temperature_above_glass):
    return -17.44 * temperature_above_glass / (51.6 + temperature_above_glass)


def viscosity_ratio(change):
    return 10**(log_viscosity(above_glass + change)
                - log_viscosity(above_glass))


cooling_1K = viscosity_ratio(-1.0) - 1
pressure_rise = viscosity_ratio(-glass_shift * mean_pressure / MPa) - 1
heating = rim_stress(h0)**2 / eta * h0**2 / heat_conductivity
reynolds = density_melt * speed(h0) * h0 / eta
recess_radius = R * np.sqrt(1 + (h0 - hf) / (hf + recess_depth - h0))

print("INPUTS")
print(f"protrusion radius R = {R/um:.0f} um")
print(f"initial film h0 = {h0/nm:.0f} nm")
print(f"residual layer hf = {hf/nm:.0f} nm")
print(f"viscosity eta = {eta/1e3:.0f} kPa s")
print(f"mean pressure = {mean_pressure/MPa:.1f} MPa")
print(f"recess depth = {recess_depth/nm:.0f} nm")
print("RESULTS")
print(f"force F = {F*1e3:.3f} mN")
print(f"central pressure = {2*mean_pressure/MPa:.1f} MPa")
print(f"closing speed at h0 = {speed(h0)/nm:.2f} nm/s")
print(f"closing speed at hf = {speed(hf)/nm:.2f} nm/s")
print(f"thinning time, formula = {t_formula:.3f} s")
print(f"thinning time, numerical = {t_num:.3f} s")
print(f"pure inverse-square estimate = {t_limit:.3f} s")
print(f"time to 200 nm = {formula_time(eta, F, R, h0, 200*nm):.2f} s")
print(f"time to 50 nm = {formula_time(eta, F, R, h0, 50*nm):.2f} s")
print(f"gap at half the thinning time = {h_half/nm:.1f} nm")
print(f"drop of fixed volume, formula = {t_drop:.3f} s")
print(f"drop of fixed volume, numerical = {t_drop_num:.3f} s")
print("TIME RATIOS (numerical)")
print(f"R doubled, same force: {t_R_force/t_num:.3f}")
print(f"R doubled, same mean pressure: {t_R_pressure/t_num:.3f}")
print(f"viscosity tripled: {t_eta/t_num:.3f}")
print(f"force doubled: {t_F/t_num:.3f}")
print(f"h0 and hf both halved: {t_both/t_num:.3f}")
print(f"only hf halved: {t_thin/t_num:.3f}")
print("NEGLECTED EFFECTS (rough coefficients)")
print(f"rim power / plate power = {rim_share}  (H gap, A radius)")
print(f"least outer radius of recess = {recess_radius/um:.1f} um")
print(f"time change for an assumed exit length of one gap = {100*(t_rim/t_formula-1):+.1f} %")
print(f"assumed slip length = {slip_length/nm:.0f} nm")
print(f"slip, time change = {100*(t_slip/t_num-1):+.1f} %")
print(f"assumed surface tension = {surface_tension*1e3:.0f} mN/m")
print("capillary scale (tension / gap) / mean pressure at hf = "
      f"{100*surface_tension/hf/mean_pressure:.1f} %")
print(f"assumed melt modulus = {melt_modulus/MPa:.1f} MPa")
print(f"rim stress / modulus at h0 = {rim_stress(h0)/melt_modulus:.2f}")
print(f"rim stress / modulus at hf = {rim_stress(hf)/melt_modulus:.2f}")
print(f"assumed SiO2 Young modulus = {young_silica/1e9:.0f} GPa")
print(f"assumed SiO2 Poisson ratio = {poisson_silica:.2f}")
print(f"bowing of both SiO2 faces = {bow/nm:.2f} nm")
print(f"assumed height above glass point = {above_glass:.0f} K")
print(f"viscosity change, 1 K cooler = {100*cooling_1K:+.1f} %")
print(f"assumed glass-point shift = {glass_shift:.2f} K/MPa")
print(f"viscosity change, mean pressure = {100*pressure_rise:+.1f} %")
print(f"assumed heat conductivity = {heat_conductivity:.1f} W/(m K)")
print(f"viscous heating scale at h0 = {heating:.1e} K")
print(f"assumed melt density = {density_melt:.0f} kg/m3")
print(f"Reynolds number at h0 = {reynolds:.1e}")
print("every check passed")
```

Printed output:

```
INPUTS
protrusion radius R = 10 um
initial film h0 = 300 nm
residual layer hf = 100 nm
viscosity eta = 10 kPa s
mean pressure = 5.0 MPa
recess depth = 500 nm
RESULTS
force F = 1.571 mN
central pressure = 10.0 MPa
closing speed at h0 = 90.00 nm/s
closing speed at hf = 3.33 nm/s
thinning time, formula = 13.333 s
thinning time, numerical = 13.333 s
pure inverse-square estimate = 15.000 s
time to 200 nm = 2.08 s
time to 50 nm = 58.33 s
gap at half the thinning time = 134.2 nm
drop of fixed volume, formula = 7.407 s
drop of fixed volume, numerical = 7.407 s
TIME RATIOS (numerical)
R doubled, same force: 16.000
R doubled, same mean pressure: 4.000
viscosity tripled: 3.000
force doubled: 0.500
h0 and hf both halved: 4.000
only hf halved: 4.375
NEGLECTED EFFECTS (rough coefficients)
rim power / plate power = 12*H**2/(5*A**2)  (H gap, A radius)
least outer radius of recess = 12.9 um
time change for an assumed exit length of one gap = +6.0 %
assumed slip length = 1 nm
slip, time change = -4.1 %
assumed surface tension = 30 mN/m
capillary scale (tension / gap) / mean pressure at hf = 6.0 %
assumed melt modulus = 1.0 MPa
rim stress / modulus at h0 = 0.30
rim stress / modulus at hf = 0.10
assumed SiO2 Young modulus = 70 GPa
assumed SiO2 Poisson ratio = 0.17
bowing of both SiO2 faces = 2.13 nm
assumed height above glass point = 80 K
viscosity change, 1 K cooler = +12.8 %
assumed glass-point shift = 0.25 K/MPa
viscosity change, mean pressure = +16.3 %
assumed heat conductivity = 0.2 W/(m K)
viscous heating scale at h0 = 4.1e-06 K
assumed melt density = 1100 kg/m3
Reynolds number at h0 = 3.0e-15
every check passed
```
